# Why deep carriers in an exponential band tail share a transport energy: test program

```python
# RESULT UNDER TEST: in an exponential tail g(E) = (N/E0) exp(E/E0), E < 0,
# a deep carrier with hop rate ~ exp(-2r/a - max(E-Ei,0)/kT) has its best target,
# for sites at the typical distance, at
#   Et = -3 E0 ln(3 E0 a / (2 kT r0)),  r0 = (4 pi N/3)^(-1/3),
# whatever its start Ei and the Fermi level EF, if both lie far below Et.
# E0: tail width (eV), N: tail states per nm^3, a: localization radius (nm),
# kT: thermal energy (eV). "Cost" means minus the logarithm of rate/prefactor.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import expit

k_ev = const.k / const.e
hartree = const.physical_constants['Hartree energy in eV'][0]
bohr_nm = const.physical_constants['Bohr radius'][0] * 1e9
E0, N, a, T, fermi = 0.05, 0.2, 1.0, 200.0, -0.7
kT = k_ev * T
r0 = (4 * np.pi * N / 3) ** (-1 / 3)


def transport_energy(kt, radius=a):
    return -3 * E0 * np.log(3 * E0 * radius / (2 * kt * r0))


def all_below(E):
    return N * np.exp(E / E0)


def typical_distance(number):
    return (3 / (4 * np.pi * number)) ** (1 / 3)


def thermal_cost(climb, kt):
    return climb / kt


def best_target(start, kt, count=all_below, energy_cost=thermal_cost):
    """Direct numerical search for the cheapest target above the start."""
    def cost(E):
        return 2 * typical_distance(count(E)) / a + energy_cost(E - start, kt)
    found = minimize_scalar(cost, bounds=(start + 1e-9, 0.0), method='bounded',
                            options={'xatol': 1e-10, 'maxiter': 500})
    return found.x, found.fun


print('Tail width E0 = %.3f eV; tail states N = %.1e cm^-3' % (E0, N * 1e21))
print('Localization radius a = %.2f nm; length r0 = %.3f nm' % (a, r0))
print('Temperature = %.0f K; kT = %.5f eV; kT/E0 = %.3f' % (T, kT, kT / E0))

# The optimum, its distance, and independence of the start
Et = transport_energy(kT)
rt = 3 * a * E0 / (2 * kT)
counted = quad(lambda e: N / E0 * np.exp(e / E0), -40 * E0, Et, epsabs=0)[0]
assert abs(counted / all_below(Et) - 1) < 1e-8
assert abs(typical_distance(counted) / rt - 1) < 1e-8
print('Transport energy Et = %.4f eV = %.5f hartree' % (Et, Et / hartree))
print('Hop distance rt = %.3f nm = %.1f bohr' % (rt, rt / bohr_nm))
print('Tail states below Et = %.2e cm^-3' % (counted * 1e21))
for start in (-0.4, -0.5, -0.6):
    target, up_cost = best_target(start, kT)
    assert abs(target - Et) < 1e-6
    level_cost = 2 * typical_distance(all_below(start)) / a
    assert level_cost > up_cost

    def above_start(E, s=start):
        return all_below(E) - all_below(s)
    shift = best_target(start, kT, above_start)[0] - Et
    print('Start %.1f eV: best target %.4f eV, cost up %.2f, level/down %.2f'
          % (start, target, up_cost, level_cost))
    print('  shift if sites below start are excluded = %.3f meV' % (1e3 * shift))
first_order = 4 * E0 * np.exp((-0.6 - Et) / E0)
assert abs(shift / first_order - 1) < 0.02

# With targets at the typical distance, a carrier above Et gains nothing by climbing
shallow = -0.10
grid = np.linspace(shallow, 0, 400)
grid_cost = 2 * typical_distance(all_below(grid)) / a + (grid - shallow) / kT
assert shallow > Et and np.argmin(grid_cost) == 0


# Fermi level: only empty sites count as targets
def filled_below(E, ef):
    def occupied(e):
        return N / E0 * np.exp(e / E0) * expit((ef - e) / kT)
    low = quad(occupied, ef - 30 * E0, ef, epsabs=0, epsrel=1e-11, limit=200)[0]
    high = quad(occupied, ef, E, epsabs=0, epsrel=1e-11, limit=200)[0]
    return low + high


def fermi_fraction(ef):
    x = np.pi * kT / E0
    return np.exp((ef - Et) / E0) * x / np.sin(x)


def fermi_shift(ef):
    def empty_below(E):
        return all_below(E) - filled_below(E, ef)
    return best_target(ef, kT, empty_below)[0] - Et


assert abs(fermi_shift(-0.6) / (4 * E0 * fermi_fraction(-0.6)) - 1) < 0.02
shifts = []
for ef in (-0.7, -0.5, -0.4, -0.3):
    shifts.append(fermi_shift(ef))
    share = filled_below(Et, ef) / all_below(Et)
    print('Fermi level %.1f eV: filled share below Et %.2e, shift %.3f meV'
          % (ef, share, 1e3 * shifts[-1]))
assert np.all(np.diff(shifts) > 0) and shifts[0] < 1e-4 and shifts[-1] > 0.01

# Counterexample: quadratic activation cost (Marcus rate)
reorganization = 0.6


def marcus_cost(climb, kt):
    return (climb + reorganization) ** 2 / (4 * reorganization * kt)


marcus = [best_target(s, kT, energy_cost=marcus_cost)[0] for s in (-0.5, -0.6)]
assert marcus[0] - marcus[1] > 0.005
print('Marcus rate, reorganization energy %.1f eV:' % reorganization)
print('  best target from -0.5 eV: %.4f eV; from -0.6 eV: %.4f eV' % tuple(marcus))

# Mean number of sites cheaper than a given reach W, from its definition
reach = -0.15
volume_sum = quad(lambda e: N / E0 * np.exp(e / E0) * 4 * np.pi / 3
                  * (a / 2 * (reach - e) / kT) ** 3,
                  reach - 50 * E0, reach, epsabs=0, limit=200)[0]
strength = np.pi * N * (a * E0 / kT) ** 3
assert abs(volume_sum / (strength * np.exp(reach / E0)) - 1) < 1e-7

# Random surroundings: which actual site gives the fastest hop?
rng = np.random.default_rng(7)
samples, sphere = 5000, 20.0
starts = (-0.5, -0.6, -1.5)   # the last one stands for the very deep limit
landing = np.empty((samples, 3))
length = np.empty((samples, 3))
costs = np.empty((samples, 3))
chosen = np.empty((samples, 3), dtype=int)
mean_sites = N * 4 * np.pi / 3 * sphere ** 3
for j in range(samples):
    n = rng.poisson(mean_sites)
    distance = sphere * np.cbrt(rng.random(n))
    energy = -E0 * rng.standard_exponential(n)
    for m, start in enumerate(starts):
        cost = 2 * distance / a + np.maximum(energy - start, 0) / kT
        i = np.argmin(cost)
        chosen[j, m], costs[j, m] = i, cost[i]
        landing[j, m], length[j, m] = energy[i], distance[i]
mean_law = -E0 * (np.euler_gamma + 3 + np.log(strength))
spread_law = E0 * np.sqrt(3 + np.pi ** 2 / 6)
error_E = landing[:, 2].std() / np.sqrt(samples)
error_r = length[:, 2].std() / np.sqrt(samples)
assert abs(landing[:, 2].mean() - mean_law) < 4 * error_E
assert abs(length[:, 2].mean() - rt) < 4 * error_r
assert abs(landing[:, 2].std() / spread_law - 1) < 0.05
same = np.mean(chosen[:, 0] == chosen[:, 1])
slope = kT * np.mean(costs[:, 1] - costs[:, 0]) / (starts[0] - starts[1])
assert same > 0.9 and 0.9 < slope <= 1 + 1e-9
print('Random surroundings: %d; deep-limit start %.1f eV' % (samples, starts[2]))
print('Deep-limit law: mean landing %.4f eV, spread %.4f eV'
      % (mean_law, spread_law))
for m, start in enumerate(starts):
    print('Sampled start %.1f eV: landing %.4f eV, spread %.4f eV, hop %.3f nm'
          % (start, landing[:, m].mean(), landing[:, m].std(), length[:, m].mean()))
print('Standard errors, deep limit: %.4f eV and %.3f nm' % (error_E, error_r))
print('Same site chosen from -0.5 and -0.6 eV: %.1f percent' % (100 * same))
print('Extra fastest-hop cost times kT per extra depth, -0.5 to -0.6 eV: %.3f' % slope)
print('Deep-limit landings below Et: %.1f percent'
      % (100 * np.mean(landing[:, 2] < Et)))

# Competition with direct release to the band edge, equal prefactors
kT_cross = 3 * E0 * a / (2 * np.e * r0)
assert abs(best_target(-0.6, kT_cross)[1] - 0.6 / kT_cross) < 1e-6
for temp in (150.0, 200.0, 300.0):
    kt = k_ev * temp
    target, hop_cost = best_target(-0.6, kt)
    assert abs(target - transport_energy(kt)) < 1e-6
    print('At %.0f K: Et = %.4f eV, typical-distance hop rate/band release rate = %.3g'
          % (temp, target, np.exp(0.6 / kt - hop_cost)))
print('Typical-distance hop and band release are equal at %.1f K' % (kT_cross / k_ev))

# Sizes of neglected effects
field = 0.01                      # MV/cm
field_v_nm = field * 0.1          # 1 MV/cm = 0.1 V/nm
permittivity = 12.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
density = filled_below(0.0, fermi)
spacing = density ** (-1 / 3)
small_a = 0.8
print('Read field %.2f MV/cm: energy over rt = %.2f meV'
      % (field, 1e3 * field_v_nm * rt))
print('Field whose energy over rt equals kT = %.4f MV/cm' % (kT / rt / 0.1))
print('Relative permittivity (rough) = %.0f' % permittivity)
print('Attraction to a charged emptied trap at rt = %.1f meV'
      % (1e3 * coulomb / permittivity / rt))
print('Carriers in tail = %.2e cm^-3, spacing %.0f nm, repulsion %.2f meV'
      % (density * 1e21, spacing, 1e3 * coulomb / permittivity / spacing))
print('Et shift if a is %.1f nm instead = %.1f meV'
      % (small_a, 1e3 * (transport_energy(kT, small_a) - Et)))
print('every check passed')
```

Running it gives:

```
Tail width E0 = 0.050 eV; tail states N = 2.0e+20 cm^-3
Localization radius a = 1.00 nm; length r0 = 1.061 nm
Temperature = 200 K; kT = 0.01723 eV; kT/E0 = 0.345
Transport energy Et = -0.2117 eV = -0.00778 hartree
Hop distance rt = 4.352 nm = 82.2 bohr
Tail states below Et = 2.90e+18 cm^-3
Start -0.4 eV: best target -0.2117 eV, cost up 19.63, level/down 30.53
  shift if sites below start are excluded = 4.296 meV
Start -0.5 eV: best target -0.2117 eV, cost up 25.43, level/down 59.47
  shift if sites below start are excluded = 0.620 meV
Start -0.6 eV: best target -0.2117 eV, cost up 31.23, level/down 115.83
  shift if sites below start are excluded = 0.085 meV
Fermi level -0.7 eV: filled share below Et 7.04e-05, shift 0.014 meV
Fermi level -0.5 eV: filled share below Et 3.84e-03, shift 0.758 meV
Fermi level -0.4 eV: filled share below Et 2.84e-02, shift 5.183 meV
Fermi level -0.3 eV: filled share below Et 2.07e-01, shift 26.186 meV
Marcus rate, reorganization energy 0.6 eV:
  best target from -0.5 eV: -0.1730 eV; from -0.6 eV: -0.1864 eV
Random surroundings: 5000; deep-limit start -1.5 eV
Deep-limit law: mean landing -0.3154 eV, spread 0.1078 eV
Sampled start -0.5 eV: landing -0.3082 eV, spread 0.0995 eV, hop 4.187 nm
Sampled start -0.6 eV: landing -0.3124 eV, spread 0.1045 eV, hop 4.286 nm
Sampled start -1.5 eV: landing -0.3139 eV, spread 0.1073 eV, hop 4.326 nm
Standard errors, deep limit: 0.0015 eV and 0.035 nm
Same site chosen from -0.5 and -0.6 eV: 98.5 percent
Extra fastest-hop cost times kT per extra depth, -0.5 to -0.6 eV: 0.978
Deep-limit landings below Et: 83.2 percent
At 150 K: Et = -0.2549 eV, typical-distance hop rate/band release rate = 3.34e+03
At 200 K: Et = -0.2117 eV, typical-distance hop rate/band release rate = 35.9
At 300 K: Et = -0.1509 eV, typical-distance hop rate/band release rate = 1.04
Typical-distance hop and band release are equal at 301.8 K
Read field 0.01 MV/cm: energy over rt = 4.35 meV
Field whose energy over rt equals kT = 0.0396 MV/cm
Relative permittivity (rough) = 12
Attraction to a charged emptied trap at rt = 27.6 meV
Carriers in tail = 2.04e+14 cm^-3, spacing 170 nm, repulsion 0.71 meV
Et shift if a is 0.8 nm instead = 33.5 meV
every check passed
```
